# Invariance of the Caroli trace when lead layers join the device: test program

```python
"""
Result under test: the Caroli transmission T = Tr[Gam_L G Gam_R G^+] does not
change when lead orbitals A are absorbed into the device D, and
    Gam_L = W^+ Gam_L' W,   W = (W_A ; 1),   W_A = -M_AA^-1 M_AD,
where M = E - H' - Sigma_L' belongs to the enlarged device (A, D).
Symbols: h = Hamiltonian of a lead layer, V = hopping block H[n, n+1],
h_dev = device layer, C_L = H[-1, 0], C_R = H[0, 1] (contact blocks),
g = surface Green function of a lead, Gam = i (Sigma - Sigma^+),
eta = imaginary part of the energy (zero unless stated). Energies are in eV.
"""
import numpy as np
from scipy.constants import e as charge, h as planck

inv = np.linalg.inv
I2 = np.eye(2)
PHASE = 0.4
h = np.array([[0.0, -0.5], [-0.5, 0.0]], dtype=complex)
V = np.array([[-np.exp(1j * PHASE), -0.3], [0.0, -0.8]])
h_dev = np.array([[0.6, -0.2], [-0.2, -0.4]], dtype=complex)
C_L = np.array([[-0.7, 0.0], [-0.2, -0.6]], dtype=complex)
C_R = np.array([[-0.6, -0.1], [0.0, -0.7]], dtype=complex)


def dag(a):
    return a.conj().T


def gam(sigma):
    return 1j * (sigma - dag(sigma))


def close(a, b, tol=1e-9):
    return np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol


def lead_modes(E):
    """Solutions psi_n = lam^n u of the periodic lead, sorted by direction."""
    Vi = inv(V)
    transfer = np.block([[np.zeros((2, 2)), I2],
                         [-Vi @ dag(V), Vi @ (E * I2 - h)]])
    lam, vec = np.linalg.eig(transfer)
    u = vec[:2] / np.linalg.norm(vec[:2], axis=0)
    # slope dE/dk of a Bloch mode
    vel = -2 * np.imag(lam * np.sum(u.conj() * (V @ u), axis=0))
    is_open = np.abs(np.abs(lam) - 1) < 1e-9
    right = np.where(is_open, vel > 0, np.abs(lam) < 1)
    assert right.sum() == 2
    left = ~right
    return ((lam[right], u[:, right], vel[right], is_open[right]),
            (lam[left], u[:, left], vel[left], is_open[left]))


def surface_green(E):
    """Retarded surface Green functions of the left and right leads."""
    (lr, ur, _, _), (ll, ul, _, _) = lead_modes(E)
    step_right = ur @ np.diag(lr) @ inv(ur)
    step_left = ul @ np.diag(1 / ll) @ inv(ul)
    return (inv(E * I2 - h - dag(V) @ step_left),
            inv(E * I2 - h - V @ step_right))


def enlarged(E, n_left, n_right, shift=0.0):
    """Hamiltonian and self-energies with absorbed layers on each side.
    shift = extra on-site energy of the absorbed layer left of the device."""
    n = n_left + 1 + n_right
    H = np.zeros((2 * n, 2 * n), dtype=complex)
    for i in range(n):
        s = slice(2 * i, 2 * i + 2)
        H[s, s] = h_dev if i == n_left else h
        if i == n_left - 1:
            H[s, s] += shift * I2
        if i < n - 1:
            q = slice(2 * i + 2, 2 * i + 4)
            hop = C_L if i + 1 == n_left else (C_R if i == n_left else V)
            H[s, q] = hop
            H[q, s] = dag(hop)
    gl, gr = surface_green(E)
    tl = C_L if n_left == 0 else V
    tr = C_R if n_right == 0 else V
    SL, SR = np.zeros_like(H), np.zeros_like(H)
    SL[:2, :2] = dag(tl) @ gl @ tl
    SR[-2:, -2:] = tr @ gr @ dag(tr)
    return H, SL, SR


def green(E, H, SL, SR):
    return inv(E * np.eye(len(H)) - H - SL - SR)


def trace_formula(GL, G, GR):
    return np.trace(GL @ G @ GR @ dag(G)).real


def caroli(E, n_left=0, n_right=0, shift=0.0):
    H, SL, SR = enlarged(E, n_left, n_right, shift)
    return trace_formula(gam(SL), green(E, H, SL, SR), gam(SR))


def wave_matching(E):
    """Transmission and reflection from fluxes, without Green functions."""
    (lr, ur, vr, opr), (ll, ul, vl, opl) = lead_modes(E)
    T = R = 0.0

    def left_wave(n):
        return ul @ np.diag(ll ** n)

    def right_wave(n):
        return ur @ np.diag(lr ** n)

    Z = np.zeros((2, 2))
    hE = h - E * I2
    # unknowns: device amplitudes, reflected modes, transmitted modes
    A = np.block([
        [C_L, dag(V) @ left_wave(-2.0) + hE @ left_wave(-1.0), Z],
        [h_dev - E * I2, dag(C_L) @ left_wave(-1.0), C_R @ right_wave(1.0)],
        [dag(C_R), Z, hE @ right_wave(1.0) + V @ right_wave(2.0)]])
    for a in np.where(opr)[0]:
        in1, in2 = ur[:, a] / lr[a], ur[:, a] / lr[a] ** 2
        b = -np.concatenate([dag(V) @ in2 + hE @ in1, dag(C_L) @ in1,
                             np.zeros(2)])
        x = np.linalg.solve(A, b)
        R += np.sum(np.abs(x[2:4][opl]) ** 2 * np.abs(vl[opl])) / vr[a]
        T += np.sum(np.abs(x[4:6][opr]) ** 2 * vr[opr]) / vr[a]
    return T, R, int(opr.sum())


def left_map(E, H, SL, n_added):
    """W_A and W for the first n_added orbitals eliminated."""
    M = E * np.eye(len(H)) - H - SL
    WA = -inv(M[:n_added, :n_added]) @ M[:n_added, n_added:]
    return WA, np.vstack([WA, np.eye(len(H) - n_added)])


def show(label, a):
    rows = ["[" + ", ".join(f"{z.real:.4f}{z.imag:+.4f}i" for z in row) + "]"
            for row in a]
    print(f"{label}: " + " ".join(rows))


# ---- invariance, against wave matching, at several energies ----
energies = [-1.8, -0.7, 0.3, 1.1, 1.8]
cases = [(0, 0), (1, 0), (0, 1), (3, 2), (12, 12)]
table = []
for E in energies:
    T_flux, R_flux, n_open = wave_matching(E)
    assert abs(T_flux + R_flux - n_open) < 1e-8
    values = [caroli(E, a, b) for a, b in cases]
    assert close(values, T_flux, 1e-8)
    table.append((E, n_open, values[0], values[3], T_flux, R_flux))

    H0, SL0, SR0 = enlarged(E, 0, 0)
    G0 = green(E, H0, SL0, SR0)
    assert np.linalg.eigvalsh(gam(SL0)).min() > -1e-9
    assert np.linalg.eigvalsh(gam(SR0)).min() > -1e-9
    for m in (1, 3):
        # absorption on the left
        H1, SL1, SR1 = enlarged(E, m, 0)
        G1 = green(E, H1, SL1, SR1)
        _, W = left_map(E, H1, SL1, 2 * m)
        assert close(dag(W) @ gam(SL1) @ W, gam(SL0))
        assert close(G1[-2:, -2:], G0)
        assert close(G1[:, -2:], W @ G0)
        # absorption on the right
        H2, SL2, SR2 = enlarged(E, 0, m)
        G2 = green(E, H2, SL2, SR2)
        M2 = E * np.eye(len(H2)) - H2 - SR2
        row = np.hstack([I2, -M2[:2, 2:] @ inv(M2[2:, 2:])])
        assert close(row @ gam(SR2) @ dag(row), gam(SR0))
        assert close(G2[:2, :], G0 @ row)
    # fixed point of the periodic lead
    gl, _ = surface_green(E)
    gam_layer = gam(dag(V) @ gl @ V)
    assert close(dag(gl @ V) @ gam_layer @ (gl @ V), gam_layer)

# ---- worked example ----
E = 0.3
H0, SL0, SR0 = enlarged(E, 0, 0)
G0 = green(E, H0, SL0, SR0)
T0 = caroli(E)
H1, SL1, SR1 = enlarged(E, 1, 0)
G1 = green(E, H1, SL1, SR1)
WA1, W1 = left_map(E, H1, SL1, 2)
gl, gr = surface_green(E)
assert close(WA1, gl @ C_L)

# old broadening matrix wrongly placed on the new surface
misplaced = np.zeros_like(SL1)
misplaced[:2, :2] = gam(SL0)
T_wrong = trace_formula(misplaced, G1, gam(SR1))
assert abs(T_wrong - T0) > 1e-2

# absorb one orbital of the neighbouring layer; the rest still touches D
Hb, SLb, SRb = enlarged(E, 2, 0)
keep, rest = [2, 4, 5], [0, 1, 3]
Mb = E * np.eye(6) - Hb - SLb
S_part = (Hb[np.ix_(keep, rest)] @ inv(Mb[np.ix_(rest, rest)])
          @ Hb[np.ix_(rest, keep)])
H_part, SR_part = Hb[np.ix_(keep, keep)], SRb[np.ix_(keep, keep)]
T_part = trace_formula(gam(S_part), green(E, H_part, S_part, SR_part),
                       gam(SR_part))
_, W_part = left_map(E, H_part, S_part, 1)
direct_size = np.linalg.norm(S_part[1:, 1:])
assert direct_size > 1e-2
assert close(dag(W_part) @ gam(S_part) @ W_part, gam(SL0))
assert abs(T_part - T0) < 1e-9

# a changed potential in the absorbed layer must also enter the old lead
U = 0.2
T_shift = caroli(E, 1, 0, U)
S_shift = dag(C_L) @ inv(inv(gl) - U * I2) @ C_L
T_shift_small = trace_formula(gam(S_shift), green(E, H0, S_shift, SR0),
                              gam(SR0))
assert abs(T_shift - T_shift_small) < 1e-9
assert abs(T_shift - T0) > 1e-5

# finite imaginary part: loss in the absorbed layers
eta = 1e-3
z = E + 1j * eta
Hz, SLz, SRz = enlarged(z, 0, 0)
Gz = green(z, Hz, SLz, SRz)
T_eta0 = caroli(z)
loss = []
for m in (1, 10, 20):
    Hm, SLm, SRm = enlarged(z, m, 0)
    WAm, Wm = left_map(z, Hm, SLm, 2 * m)
    assert close(dag(Wm) @ gam(SLm) @ Wm + 2 * eta * dag(WAm) @ WAm,
                 gam(SLz))
    predicted = 2 * eta * np.trace(dag(WAm) @ WAm @ Gz @ gam(SRz)
                                   @ dag(Gz)).real
    T_m = caroli(z, m, 0)
    assert predicted > 0 and abs(T_eta0 - T_m - predicted) < 1e-9
    loss.append((m, T_m, T_eta0 - T_m, predicted))

# ---- output ----
print(f"Hopping phase: {PHASE:.1f} rad; example energy E = {E:.1f} eV")
show("Lead layer h (eV)", h)
show("Lead hopping V (eV)", V)
show("Device layer (eV)", h_dev)
show("Left contact C_L (eV)", C_L)
show("Right contact C_R (eV)", C_R)
show("Left surface Green function g (1/eV)", gl)
show("Gamma_L on original device (eV)", gam(SL0))
show("Gamma_L' on absorbed layer (eV)", gam(SL1)[:2, :2])
show("W_A, one absorbed layer (no unit)", WA1)
show("W^+ Gamma_L' W (eV)", dag(W1) @ gam(SL1) @ W1)
show("Gamma_R on original device (eV)", gam(SR0))
show("G on original device (1/eV)", G0)
print("Absorbed layers left, right -> T (no unit)")
for a, b in cases:
    print(f"  {a:2d}, {b:2d} -> {caroli(E, a, b):.10f}")
print("E (eV), open channels, T original, T with 3+2 layers, T flux, R flux")
for r in table:
    print(f"  {r[0]:5.1f}  {r[1]}  {r[2]:.8f}  {r[3]:.8f}  "
          f"{r[4]:.8f}  {r[5]:.8f}")
conductance = 2 * charge ** 2 / planck * T0 * 1e6
print(f"Conductance (2e^2/h) T at zero temperature: {conductance:.3f} uS")
print(f"T with old Gamma_L misplaced on new surface: {T_wrong:.6f}")
print(f"T with one orbital of a layer absorbed: {T_part:.10f}")
print(f"Norm of remaining lead self-energy on D: {direct_size:.4f} eV")
print(f"Potential shift of absorbed layer: {U:.1f} eV")
print(f"T with shift, enlarged device: {T_shift:.8f}")
print(f"T with shift, original device: {T_shift_small:.8f}")
print(f"Imaginary part eta: {eta * 1e3:.1f} meV; T, no layers: {T_eta0:.8f}")
print("Left layers absorbed, T, loss of T, loss from formula (no unit)")
for r in loss:
    print(f"  {r[0]:2d}  {r[1]:.8f}  {r[2]:.8f}  {r[3]:.8f}")
print("all tests passed")
```

Printed output:

```
Hopping phase: 0.4 rad; example energy E = 0.3 eV
Lead layer h (eV): [0.0000+0.0000i, -0.5000+0.0000i] [-0.5000+0.0000i, 0.0000+0.0000i]
Lead hopping V (eV): [-0.9211-0.3894i, -0.3000+0.0000i] [0.0000+0.0000i, -0.8000+0.0000i]
Device layer (eV): [0.6000+0.0000i, -0.2000+0.0000i] [-0.2000+0.0000i, -0.4000+0.0000i]
Left contact C_L (eV): [-0.7000+0.0000i, 0.0000+0.0000i] [-0.2000+0.0000i, -0.6000+0.0000i]
Right contact C_R (eV): [-0.6000+0.0000i, -0.1000+0.0000i] [0.0000+0.0000i, -0.7000+0.0000i]
Left surface Green function g (1/eV): [0.1075-0.9664i, 0.2893+0.2838i] [0.2474+0.1508i, 0.0748-1.2294i]
Gamma_L on original device (eV): [0.9237+0.0000i, 0.1125+0.0176i] [0.1125-0.0176i, 0.8852+0.0000i]
Gamma_L' on absorbed layer (eV): [1.9327+0.0000i, 0.2269-0.0595i] [0.2269+0.0595i, 1.5390+0.0000i]
W_A, one absorbed layer (no unit): [-0.1331+0.6197i, -0.1736-0.1703i] [-0.1881+0.1403i, -0.0449+0.7377i]
W^+ Gamma_L' W (eV): [0.9237-0.0000i, 0.1125+0.0176i] [0.1125-0.0176i, 0.8852-0.0000i]
Gamma_R on original device (eV): [0.6846+0.0000i, -0.0132+0.0428i] [-0.0132-0.0428i, 1.1783+0.0000i]
G on original device (1/eV): [-0.5390-0.9292i, -0.0677+0.0384i] [-0.0128+0.0523i, 0.4200-0.7318i]
Absorbed layers left, right -> T (no unit)
   0,  0 -> 1.4595294879
   1,  0 -> 1.4595294879
   0,  1 -> 1.4595294879
   3,  2 -> 1.4595294879
  12, 12 -> 1.4595294879
E (eV), open channels, T original, T with 3+2 layers, T flux, R flux
   -1.8  1  0.38303137  0.38303137  0.38303137  0.61696863
   -0.7  2  1.09775568  1.09775568  1.09775568  0.90224432
    0.3  2  1.45952949  1.45952949  1.45952949  0.54047051
    1.1  2  1.45582803  1.45582803  1.45582803  0.54417197
    1.8  1  0.45146824  0.45146824  0.45146824  0.54853176
Conductance (2e^2/h) T at zero temperature: 113.086 uS
T with old Gamma_L misplaced on new surface: 0.772829
T with one orbital of a layer absorbed: 1.4595294879
Norm of remaining lead self-energy on D: 0.5142 eV
Potential shift of absorbed layer: 0.2 eV
T with shift, enlarged device: 1.43686173
T with shift, original device: 1.43686173
Imaginary part eta: 1.0 meV; T, no layers: 1.45671203
Left layers absorbed, T, loss of T, loss from formula (no unit)
   1  1.45498479  0.00172724  0.00172724
  10  1.43949260  0.01721943  0.01721943
  20  1.42248318  0.03422885  0.03422885
all tests passed
```
